# Ballistic heat current in a uniform harmonic chain between Langevin baths: a numerical check

```python
# Result under test: N equal masses m, springs K, fixed walls, Langevin baths on
# the two end sites (friction rate lam, temperatures TL and TR).  With
#   nu = (K/m)/lam^2, 2 cosh(alpha) = 2 + nu, delta = (TL-TR)/2,
#   phi_s = nu sinh((N-s) alpha)/sinh(N alpha),
# the stationary heat current is J = lam delta phi_1 (temperatures as energies),
# and interior site temperatures differ from the mean by -delta phi_(2j-1).
# Scaled units: m = K = 1, so frequencies are in units of w0 = sqrt(K/m).
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import minimize_scalar


def drift_matrix(mass, spring, rate):
    """Linear drift of (positions, velocities); spring has len(mass)+1 entries."""
    n = len(mass)
    stiff = np.diag(spring[:-1] + spring[1:])
    stiff = stiff - np.diag(spring[1:-1], 1) - np.diag(spring[1:-1], -1)
    return np.block([[np.zeros((n, n)), np.eye(n)],
                     [-stiff / mass[:, None], -np.diag(rate)]])


def stationary(mass, spring, rate, bath):
    """Covariances <xx>, <xv>, <vv> from the Lyapunov equation."""
    n = len(mass)
    noise = np.diag(np.concatenate([np.zeros(n), 2 * rate * bath / mass]))
    cov = solve_continuous_lyapunov(drift_matrix(mass, spring, rate), -noise)
    return cov[:n, :n], cov[:n, n:], cov[n:, n:]


def uniform_chain(n, friction, hot, cold):
    rate, bath = np.zeros(n), np.zeros(n)
    rate[[0, -1]] = friction
    bath[0], bath[-1] = hot, cold
    return stationary(np.ones(n), np.ones(n + 1), rate, bath)


def decay_constant(friction):
    return np.arccosh(1 + 0.5 / friction**2)


def phi(s, n, friction):
    alpha = decay_constant(friction)
    return np.sinh((n - s) * alpha) / np.sinh(n * alpha) / friction**2


def formula_temperatures(n, friction, hot, cold):
    site = np.arange(1, n + 1)
    shape = -phi(2 * site - 1, n, friction)
    shape[0] += 1
    shape[-1] -= 1
    return (hot + cold) / 2 + (hot - cold) / 2 * shape


def formula_current(n, friction, hot, cold):
    return friction * (hot - cold) / 2 * phi(1, n, friction)


# Full covariance matrices: numerical solution against the closed form
covariance_error = 0.0
for n, friction in [(2, 0.3), (5, 1.0), (12, 2.5), (25, 0.7)]:
    hot, cold = 1.7, 0.4
    mean, delta = (hot + cold) / 2, (hot - cold) / 2
    xx, xv, vv = uniform_chain(n, friction, hot, cold)
    row, col = np.indices((n, n)) + 1
    hankel = phi(row + col - 1, n, friction)
    laplacian = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    ends = np.zeros((n, n))
    ends[0, 0], ends[-1, -1] = 1, -1
    xx_formula = mean * np.linalg.inv(laplacian) + delta * friction**2 * hankel
    vv_formula = mean * np.eye(n) + delta * (ends - hankel)
    toeplitz = np.sign(col - row) * phi(np.abs(col - row), n, friction)
    xv_formula = friction * delta * toeplitz
    for numeric, closed in [(xx, xx_formula), (xv, xv_formula), (vv, vv_formula)]:
        covariance_error = max(covariance_error, np.abs(numeric - closed).max())
assert covariance_error < 1e-8

# Approach of the current to its long-chain limit
for n in range(2, 7):
    friction = 0.9
    alpha = decay_constant(friction)
    limit = 0.5 / friction * np.exp(-alpha)
    numeric = limit - uniform_chain(n, friction, 1.0, 0.0)[1][0, 1]
    closed = np.sinh(alpha) / friction / np.expm1(2 * n * alpha)
    assert abs(numeric / closed - 1) < 1e-5

# Friction that carries the largest current
best = minimize_scalar(lambda g: -uniform_chain(20, g, 1.0, 0.0)[1][0, 1],
                       bounds=(0.2, 3.0), method="bounded",
                       options={"xatol": 1e-7})
assert abs(best.x - np.sqrt(3) / 2) < 1e-3
assert abs(-best.fun - 1 / (3 * np.sqrt(3))) < 1e-7


# Stochastic molecular dynamics of many copies of a short chain
def simulate(n, friction, hot, cold, copies=2000, step=0.05):
    rng = np.random.default_rng(7)
    x = np.zeros((n + 2, copies))          # first and last rows are the walls
    v = np.zeros((n, copies))
    keep = np.exp(-friction * step)
    kick = np.sqrt((1 - keep**2) * np.array([[hot], [cold]]))

    def force():
        return x[:-2] + x[2:] - 2 * x[1:-1]

    f = force()
    kinetic, flow, samples = np.zeros(n), 0.0, 0
    for count in range(8000):
        v += 0.5 * step * f
        x[1:-1] += 0.5 * step * v
        v[[0, -1]] = keep * v[[0, -1]] + kick * rng.standard_normal((2, copies))
        x[1:-1] += 0.5 * step * v
        f = force()
        v += 0.5 * step * f
        if count >= 1600 and count % 5 == 0:
            kinetic += (v**2).mean(axis=1)
            flow += ((x[1:-2] - x[2:-1]) * (v[:-1] + v[1:]) / 2).mean()
            samples += 1
    return kinetic / samples, flow / samples


md_sites, md_friction = 6, 0.8
md_temperature, md_current = simulate(md_sites, md_friction, 1.5, 0.5)
md_expected = formula_temperatures(md_sites, md_friction, 1.5, 0.5)
md_flow_expected = formula_current(md_sites, md_friction, 1.5, 0.5)
# tolerances cover sampling noise and the finite time step
assert np.abs(md_temperature - md_expected).max() < 0.02
assert abs(md_current - md_flow_expected) < 0.015


# Transmission between the baths from the frequency response
def transmission(w, n, friction):
    drag = friction * w
    diagonal = 2 - w**2
    previous, current = np.ones_like(w) + 0j, diagonal - 1j * drag
    for _ in range(n - 2):
        previous, current = current, diagonal * current - previous
    determinant = (diagonal - 1j * drag) * current - previous
    return 4 * drag**2 / np.abs(determinant)**2


# Interior baths with zero mean energy exchange, a model of phonon scattering
def scattering_chain(n, friction, inner):
    """Site temperatures (about the mean) and current for TL-TR = 1."""
    mass, spring = np.ones(n), np.ones(n + 1)
    rate = np.full(n, inner)
    rate[[0, -1]] = friction
    values, vectors = np.linalg.eig(drift_matrix(mass, spring, rate))
    source = np.linalg.inv(vectors)[:, n:]
    velocity = vectors[n:]
    kernel = -1 / (values[:, None] + values[None, :])
    response = np.empty((n, n))
    for k in range(n):
        block = np.outer(source[:, k], source[:, k]) * kernel
        response[:, k] = 2 * rate[k] * ((velocity @ block) * velocity).sum(1).real
    bath = np.zeros(n)
    bath[0], bath[-1] = 0.5, -0.5
    inside = slice(1, n - 1)
    bath[inside] = np.linalg.solve(np.eye(n - 2) - response[inside, inside],
                                   response[inside] @ bath)
    _, xv, vv = stationary(mass, spring, rate, bath)
    bonds = np.diag(xv, 1)
    assert np.abs(np.diag(vv)[inside] - bath[inside]).max() < 1e-6
    assert np.ptp(bonds) < 1e-6
    return np.diag(vv), bonds.mean()


test_inner = 0.2
resistance = [1 / scattering_chain(n, 0.8, test_inner)[1] for n in (32, 64)]
slope = (resistance[1] - resistance[0]) / 32
# 2*test_inner is the long-chain limit; tolerance covers the finite-length excess
assert abs(slope / (2 * test_inner) - 1) < 0.03

# Worked example: rough values in the regime of CdTe, one mass per Cd-Te pair
mass_u, spring_ev, spacing, area = 240.0, 2.0, 3.2, 21.0   # u, eV/A^2, A, A^2
friction_ps, hot, cold, sites = 5.0, 310.0, 290.0, 32
bulk_conductivity = 6.0                                  # W/(m K), rough
difference = hot - cold
kb_ev = const.k / const.e
w0 = np.sqrt(spring_ev * const.e * 1e20 / (mass_u * const.atomic_mass))
w0_ps = w0 * 1e-12
friction = friction_ps / w0_ps
alpha = decay_constant(friction)
to_ev_ps = w0_ps * kb_ev
to_watt = w0 * const.k

xx, xv, vv = uniform_chain(sites, friction, hot, cold)
temperature = np.diag(vv)
assert np.abs(temperature
              - formula_temperatures(sites, friction, hot, cold)).max() < 1e-5
lengths = (8, 32, 128)
currents = [uniform_chain(n, friction, hot, cold)[1][0, 1] for n in lengths]
limit = difference / 2 / friction * np.exp(-alpha)
assert np.allclose(currents, limit, rtol=1e-6)
conductivity = [j * to_watt * (n - 1) * spacing * 1e-10
                / (area * 1e-20 * difference) for n, j in zip(lengths, currents)]

# Classical and quantum transmission integrals
w = np.linspace(1e-6, 3.0, 60001)
through = transmission(w, sites, friction)
landauer = difference * simpson(through, x=w) / (2 * np.pi)
assert abs(landauer / currents[1] - 1) < 1e-6
quantum_kelvin = const.hbar * w0 / const.k
bose = (1 / np.expm1(quantum_kelvin * w / hot)
        - 1 / np.expm1(quantum_kelvin * w / cold))
quantum = simpson(through * quantum_kelvin * w * bose, x=w) / (2 * np.pi)

# Two unequal atoms per pair: same pair mass, same series stiffness, same drag
alternating = []
for pairs in (24, 48):
    masses = np.tile(np.array([112.4, 127.6]) / mass_u, pairs)
    rate, bath = np.zeros(2 * pairs), np.zeros(2 * pairs)
    rate[[0, -1]] = friction / masses[[0, -1]]
    bath[0], bath[-1] = hot, cold
    springs = np.full(2 * pairs + 1, 2.0)
    cross = stationary(masses, springs, rate, bath)[1]
    alternating.append(2.0 * cross[0, 1])
assert abs(alternating[1] / alternating[0] - 1) < 0.02

# Scattering rate from the rough bulk conductivity, acoustic branches only
sound = w0 * spacing * 1e-10
heat_capacity = 3 * const.k / (area * spacing * 1e-30)
free_path = 3 * bulk_conductivity / (heat_capacity * sound)
inner = sound / free_path / w0
scattered = [scattering_chain(n, friction, inner) for n in (32, 128)]
chain_bulk = (const.k * w0 / (2 * inner)) * spacing * 1e-10 / (area * 1e-20)
middle = sites // 2
stretch = np.sqrt((xx[middle, middle] + xx[middle - 1, middle - 1]
                   - 2 * xx[middle, middle - 1]) * kb_ev / spring_ev)

print(f"largest covariance error: {covariance_error:.1e} (scaled)")
print("MD chain: 6 sites, friction 0.8 w0, baths 1.5 and 0.5 (scaled)")
print("MD temperatures:", np.round(md_temperature, 3), "(scaled)")
print("formula        :", np.round(md_expected, 3), "(scaled)")
print(f"MD current {md_current:.4f}, formula {md_flow_expected:.4f} (scaled)")
print(f"best friction, numerical: {best.x:.4f} w0")
print(f"largest current, numerical: {-best.fun:.5f} w0 kB (TL-TR)")
print(f"scattering test, rate {test_inner} w0: resistance per site {slope:.4f},"
      f" expected {2 * test_inner:.4f} (scaled)")
print(f"pair mass: {mass_u:.0f} u")
print(f"spring constant: {spring_ev:.1f} eV/A^2")
print(f"spacing: {spacing:.1f} A, area per chain: {area:.0f} A^2")
print(f"bath temperatures: {hot:.0f} K and {cold:.0f} K")
print(f"friction rate: {friction_ps:.1f} /ps")
print(f"w0: {w0_ps:.3f} rad/ps")
print(f"friction/w0: {friction:.4f}")
print(f"nu: {1 / friction**2:.4f}")
print(f"alpha: {alpha:.4f}, exp(-alpha): {np.exp(-alpha):.4f}")
print(f"phi_1 at 32 sites: {phi(1, sites, friction):.4f}")
for j in (1, 2, 3, 4, 16, 31, 32):
    print(f"temperature of site {j} of 32: {temperature[j - 1]:.4f} K")
for n, j, kappa in zip(lengths, currents, conductivity):
    print(f"N={n}: current {j * to_ev_ps:.6e} eV/ps,"
          f" apparent conductivity {kappa:.3f} W/(m K)")
print(f"long-chain current: {limit * to_ev_ps:.6e} eV/ps"
      f" = {limit * to_watt * 1e9:.4f} nW")
print(f"transmission integral, N=32: {landauer * to_ev_ps:.6e} eV/ps")
print(f"largest phonon energy: {2 * const.hbar * w0 / const.e:.5f} eV")
print(f"kB T at 300 K: {300 * kb_ev:.5f} eV")
print(f"quantum/classical current, N=32: {quantum / landauer:.4f}")
for pairs, j in zip((24, 48), alternating):
    print(f"alternating/uniform current, {pairs} pairs: {j / limit:.4f}")
print(f"rms stretch of middle bond: {stretch:.4f} A"
      f" = {100 * stretch / spacing:.2f} % of spacing")
print(f"rough bulk conductivity, input: {bulk_conductivity:.0f} W/(m K)")
print(f"sound speed of chain: {sound:.0f} m/s")
print(f"rough mean free path: {free_path * 1e10:.0f} A")
print(f"rough scattering rate: {inner * w0_ps:.3f} /ps")
for n, (profile, j) in zip((32, 128), scattered):
    print(f"with scattering, N={n}: current/harmonic"
          f" {j * difference / limit:.3f}")
    quarter = n // 4
    warm = (hot + cold) / 2 + difference * profile[quarter - 1]
    cool = (hot + cold) / 2 + difference * profile[n - quarter]
    print(f"  sites {quarter} and {n - quarter + 1}: {warm:.2f} K, {cool:.2f} K")
print(f"long-chain limit of conductivity with scattering: {chain_bulk:.2f} W/(m K)")
print("verified")
```

Printed output:

```
largest covariance error: 3.1e-12 (scaled)
MD chain: 6 sites, friction 0.8 w0, baths 1.5 and 0.5 (scaled)
MD temperatures: [1.256 0.974 0.995 0.999 1.019 0.737] (scaled)
formula        : [1.26  0.977 0.998 1.002 1.023 0.74 ] (scaled)
MD current 0.1915, formula 0.1920 (scaled)
best friction, numerical: 0.8660 w0
largest current, numerical: 0.19245 w0 kB (TL-TR)
scattering test, rate 0.2 w0: resistance per site 0.4118, expected 0.4000 (scaled)
pair mass: 240 u
spring constant: 2.0 eV/A^2
spacing: 3.2 A, area per chain: 21 A^2
bath temperatures: 310 K and 290 K
friction rate: 5.0 /ps
w0: 8.967 rad/ps
friction/w0: 0.5576
nu: 3.2162
alpha: 1.6128, exp(-alpha): 0.1993
phi_1 at 32 sites: 0.6411
temperature of site 1 of 32: 303.5892 K
temperature of site 2 of 32: 299.7453 K
temperature of site 3 of 32: 299.9899 K
temperature of site 4 of 32: 299.9996 K
temperature of site 16 of 32: 300.0000 K
temperature of site 31 of 32: 300.2547 K
temperature of site 32 of 32: 296.4108 K
N=8: current 2.762179e-03 eV/ps, apparent conductivity 0.236 W/(m K)
N=32: current 2.762179e-03 eV/ps, apparent conductivity 1.045 W/(m K)
N=128: current 2.762179e-03 eV/ps, apparent conductivity 4.282 W/(m K)
long-chain current: 2.762179e-03 eV/ps = 0.4425 nW
transmission integral, N=32: 2.762179e-03 eV/ps
largest phonon energy: 0.01180 eV
kB T at 300 K: 0.02585 eV
quantum/classical current, N=32: 0.9922
alternating/uniform current, 24 pairs: 1.7725
alternating/uniform current, 48 pairs: 1.7714
rms stretch of middle bond: 0.1120 A = 3.50 % of spacing
rough bulk conductivity, input: 6 W/(m K)
sound speed of chain: 2869 m/s
rough mean free path: 102 A
rough scattering rate: 0.282 /ps
with scattering, N=32: current/harmonic 0.662
  sites 8 and 25: 301.66 K, 298.34 K
with scattering, N=128: current/harmonic 0.367
  sites 32 and 97: 302.84 K, 297.16 K
long-chain limit of conductivity with scattering: 3.00 W/(m K)
verified
```
